# Why GaAs valence bands are atomic and silicon's are obstructed

## What goes wrong

The valence charge of silicon and that of GaAs both lie along the bonds. If one concludes that both sets of valence bands must be described by orbitals fixed at bond centres, the conclusion is right for silicon and wrong for GaAs. The opposite mistake is to build silicon's four valence bands from two orbitals on each atom, keeping inversion symmetry. In the silicon model below, an $s$ orbital and a $p$ orbital along [111] on each atom have overlaps 0.97, 0.96, 0 and 0 with the valence space at $\Gamma$. Two valence states are missed completely, and no change of orbital shape recovers them.

The difference lies in which displacements of the bond orbitals the crystal's symmetry allows. Without inversion, four bond orbitals can slide along threefold axes until they merge on one atom as an $s$ and three $p$ orbitals. With inversion, they are held at the bond centres.

The setting is one-electron theory with time reversal, at first without spin, for the four valence bands separated by a direct gap from the conduction bands. The bands are an *atomic limit* if they have exponentially localized Wannier functions that respect the symmetry. They are *obstructed* if no such set can be centred on occupied atomic sites. What slides is the set of orbitals that labels the bands; the electron density of the crystal does not move.

## The slide and what it leaves unchanged

Let $a$ be the cubic lattice constant and $d=\sqrt3a/4$ the bond length. Put the origin at a bond centre, As at $\mathbf r_{\rm As}=a(1,1,1)/8$ and Ga at $\mathbf r_{\rm Ga}=-\mathbf r_{\rm As}$. The unit vectors from As to its neighbours are
$$\mathbf n_1=\tfrac{(-1,-1,-1)}{\sqrt3},\quad \mathbf n_2=\tfrac{(-1,1,1)}{\sqrt3},\quad \mathbf n_3=\tfrac{(1,-1,1)}{\sqrt3},\quad \mathbf n_4=\tfrac{(1,1,-1)}{\sqrt3}.$$

Place one real orbital $h_j$, axially symmetric about its bond, at
$$\mathbf r_j(t)=\mathbf r_{\rm As}+t\,\mathbf n_j .$$
The operations that fix a general point of the axis are the threefold rotations and the three mirrors containing it, the group $C_{3v}$. None of them reverses the axis, so $t$ is a free parameter.

The space group of zinc blende consists of lattice translations $T_{\mathbf R}$ combined with the 24 operations $g$ of the tetrahedral group $T_d$ about As. Each $g$ permutes the axes, $g\mathbf n_j=\mathbf n_{g(j)}$, and hence the orbitals. For the Bloch sums
$$|\mathbf k,j\rangle=\frac1{\sqrt N}\sum_{\mathbf R}e^{i\mathbf k\cdot\mathbf R}\,T_{\mathbf R}h_j ,$$
we use $gT_{\mathbf R}=T_{g\mathbf R}g$ and $\mathbf k\cdot\mathbf R=g\mathbf k\cdot g\mathbf R$:
$$g|\mathbf k,j\rangle=\frac1{\sqrt N}\sum_{\mathbf R}e^{ig\mathbf k\cdot g\mathbf R}\,T_{g\mathbf R}h_{g(j)}=|g\mathbf k,g(j)\rangle .$$
The result is a pure permutation. It contains neither $t$ nor a phase depending on $\mathbf k$, so the whole band representation, and not just its labels at special momenta, is the same for every $t$. In the GaAs model, Wannier functions built from the computed valence states obey this rule under all 24 operations at a general $\mathbf k$, to within $4\times10^{-15}$.

## Where the orbitals meet

At $t=0$ the four centres coincide on As. The character of a permutation is the number of axes it leaves fixed:

| Operation | Fixed axes | $1+{\rm tr}\,g$ |
|---|---:|---:|
| identity | 4 | $1+3$ |
| threefold rotation | 1 | $1+0$ |
| twofold rotation | 0 | $1-1$ |
| fourfold rotoinversion | 0 | $1-1$ |
| mirror | 2 | $1+1$ |

The last column is the character of one invariant function plus three functions that transform as a vector: $A_1+T_2$, or $s+p$.

The merger can also be followed directly. Take $h_j(\mathbf r)=\varphi(\mathbf r-t\mathbf n_j)$, with $\mathbf r$ measured from As and $\varphi=e^{-r^2/2w^2}$. For small $t$,
$$h_j=\varphi-t\,\mathbf n_j\cdot\nabla\varphi+O(t^2).$$
The axes satisfy $\sum_j\mathbf n_j=0$ and $\sum_jn_{j\alpha}n_{j\beta}=\tfrac43\delta_{\alpha\beta}$. Therefore
$$\sum_jh_j=4\varphi+O(t^2),\qquad \sum_jn_{j\alpha}h_j=-\frac{4t}{3}\partial_\alpha\varphi+O(t^2)=\frac{4t}{3w^2}\,r_\alpha\varphi+O(t^2).$$
After normalization, the first combination is $s$ and the other three are $p$. The four functions become nearly equal, but the space they span keeps its dimension and has a definite limit.

The first correction to the $p_x$ combination is of the form $yz\,\varphi$, because $\sum_jn_{jx}n_{jy}n_{jz}=-4/(3\sqrt3)$. Its size relative to $(4t/3w^2)\,x\varphi$ is
$$\frac{t}{\sqrt3\,w^2}\,\frac{\|yz\varphi\|}{\|x\varphi\|}=\frac{t}{\sqrt3\,w^2}\,\frac{w^2/2}{w/\sqrt2}=\frac{t}{\sqrt6\,w}.$$
The overlap with pure $p$ is thus about $1-t^2/12w^2$. For $t=0.01d=0.00245$ nm and $w=0.08$ nm this is 0.99992. The computed smallest overlap of the two spaces at one general $\mathbf k$ is 0.99991; the estimate leaves out overlaps between cells.

The same happens on Ga. Write
$$\mathbf r_j(t)=(\mathbf r_{\rm As}+d\mathbf n_j)-(d-t)\mathbf n_j .$$
The bracket is a Ga site, equal to $\mathbf r_{\rm Ga}+\mathbf R_j$ with $\mathbf R_j=d(\mathbf n_j-\mathbf n_1)$. This is a lattice vector; for example, $\mathbf R_2=a(0,1,1)/2$. Moving orbital $j$ back by $\mathbf R_j$ gathers all four around one Ga atom and multiplies its Bloch sum by $e^{i\mathbf k\cdot\mathbf R_j}$, a smooth phase periodic in $\mathbf k$. An operation about Ga differs from the same one about As by the translation $d(\mathbf n_1-\mathbf n_{g(1)})$, again a lattice vector. The permutation argument therefore repeats, and at $t=d$ the orbitals form $s+p$ on Ga.

The axis also passes through empty sites: mergers occur at $t/d=-1,0,1,2$. Symmetry alone does not select As. The bands are unobstructed because at least one of the equivalent sites carries an atom; As is the natural choice because it attracts the valence electrons more strongly.

## From a label to the actual bands

The argument so far concerns trial orbitals. To connect them with the valence bands, let $P_v$ project on the four valence states at $\mathbf k$ and $P_t$ on the four trial Bloch states. The singular values of their overlap matrix are $\cos\theta_i$, and $\sigma$ denotes the smallest. Suitable bases pair each valence vector with one trial vector and make different pairs orthogonal. In one pair, with $c=\cos\theta$ and $s=\sin\theta$,
$$M=(1-x)\begin{pmatrix}1&0\\0&0\end{pmatrix}+x\begin{pmatrix}c^2&cs\\cs&s^2\end{pmatrix}.$$
Its trace is $1-x+x(c^2+s^2)=1$. Its determinant is
$$(1-x+xc^2)\,xs^2-x^2c^2s^2=x(1-x)s^2 .$$
The eigenvalues are therefore
$$\tfrac12\left[1\pm\sqrt{1-4x(1-x)\sin^2\theta}\right].$$
Since $4x(1-x)\le1$, the four upper eigenvalues are separated from all others by at least $\sigma$, and by $\sigma$ itself at $x=1/2$. At one general $\mathbf k$, diagonalizing the equal mixture for GaAs and Ga $s+p$ gives a gap of 0.5176, equal to $\sigma$ there.

This provides the deformation. First flatten the crystal Hamiltonian to $-P_v$ by moving the band energies without letting valence and conduction levels cross. Then follow $-(1-x)P_v-xP_t$ from $x=0$ to 1. Both projectors respect the symmetry, so every step does. If $\sigma>0$ at all $\mathbf k$, the path ends, with no gap closing, at a crystal whose filled states are the trial orbitals.

A vanishing $\sigma$ is not by itself proof of an obstruction, because the trial orbitals may be badly chosen. Suppose each bond state is $\cos\eta$ times an As hybrid plus $\sin\eta$ times a Ga hybrid, all hybrids being orthonormal. Its overlap with the Ga shell is $\sin\eta$ at every $\mathbf k$, which tends to zero in the ionic limit $\eta\to0$. The equivalence with Ga $s+p$ survives, since one can go through bond orbitals in two steps.

## Why inversion stops the slide

In silicon the two atoms are alike and inversion about a bond centre is a symmetry. Inversion about the centre of bond 1 sends $\mathbf r_1(t)$ to $\mathbf r_{\rm As}+(d-t)\mathbf n_1$, where "As" now means the first silicon atom. The image must be one of the four centres, up to a lattice vector.

If it is centre 1, then $(d-2t)\mathbf n_1$ must be a lattice vector. The shortest one along this axis has length $4d$, so within the bond $t=d/2$. If it is centre 2, the difference is
$$(d-t)\mathbf n_1-t\mathbf n_2=\frac a4\left(\frac{2t}{d}-1,\,-1,\,-1\right).$$
Its second component is $-a/4$, while lattice vectors have components that are multiples of $a/2$. Centres 3 and 4 fail in the same way. The orbitals are pinned at $t=d/2$.

This excludes one route to the atoms. A trace excludes every arrangement of orbitals on them. Inversion exchanges the two atomic sublattices, so in any basis of atomic orbitals its matrix has no diagonal elements. At each momentum with $-\mathbf k$ equivalent to $\mathbf k$, its trace is zero, whatever the orbitals' number and shape.

For bond orbitals, $2\mathbf r_j$ is a lattice vector and $h_j$ is even about its centre, so inversion $I$ gives $Ih_j=T_{-2\mathbf r_j}h_j$. Setting $\mathbf R'=-\mathbf R-2\mathbf r_j$ in the Bloch sum,
$$I|\mathbf k,j\rangle=\frac1{\sqrt N}\sum_{\mathbf R'}e^{-i\mathbf k\cdot(\mathbf R'+2\mathbf r_j)}T_{\mathbf R'}h_j=e^{-2i\mathbf k\cdot\mathbf r_j}|-\mathbf k,j\rangle .$$
At the invariant momenta the phase is $\pm1$, and
$${\rm tr}\,I=\sum_j\cos(2\mathbf k\cdot\mathbf r_j),\qquad \mathbf r_j=0,\ \tfrac a4(0,1,1),\ \tfrac a4(1,0,1),\ \tfrac a4(1,1,0).$$

At $\Gamma$ this gives 4. At $X=(2\pi/a)(1,0,0)$ it gives $1+1-1-1=0$. At $L=(\pi/a)(1,1,1)$ it gives $1-1-1-1=-2$, and at $(\pi/a)(-1,1,1)$ it gives $1-1+1+1=2$. The computed silicon valence states have these traces at all eight invariant momenta.

The value 4 at $\Gamma$ cannot equal the atomic value 0, so silicon's valence bands are obstructed. Including filled core shells adds zero and does not repair the mismatch. The trace also explains the two lost states in the opening example: two orbitals per atom give two even and two odd states at $\Gamma$, whereas all four valence states are even.

## How large the overlaps are

The numbers come from plane-wave models with local empirical pseudopotentials. The lattice constants are 0.543 nm for Si and 0.565 nm for GaAs, and the form factors are rough typical values. The trial orbitals are Gaussians with $w=0.08$ nm. The table gives the smallest $\sigma$ on a $6^3$ momentum mesh, with $s+p$ shells at the two ends.

| $t/d$ | GaAs | Si |
|---:|---:|---:|
| 0 (As, or first Si) | 0.79 | 0.72 |
| 0.25 | 0.89 | 0.86 |
| 0.50 | 0.87 | 0.90 |
| 0.75 | 0.68 | 0.86 |
| 1 (Ga, or second Si) | 0.47 | 0.72 |

For GaAs, an $8^3$ mesh changes these values by at most 0.03. Sampling at a spacing of one twelfth of $2\pi/a$ lowers them by up to about 0.04 in GaAs, to 0.43 on Ga, and by about 0.01 in silicon. A higher plane-wave cutoff changes them by about 0.001 at most. The overlap stays well above zero at every sampled point, all the way from As to Ga. This is numerical evidence on a mesh, not a proof between its points. The lower value on Ga reflects the valence states' greater weight on As.

The silicon column is symmetric about the bond centre, as inversion requires. Its end values are not zero, and this does not contradict the obstruction: $s+p$ on one atom of each pair is a good basis for silicon's valence space, but inversion carries that set to the other atom. The two-hybrid picture with $\eta=45^\circ$ gives $1/\sqrt2=0.71$, also far from zero, but its closeness to the computed value (0.72 on the $6^3$ mesh, 0.70 on finer sampling) is accidental. The picture assumes orthogonal hybrids, whereas two Gaussian hybrids facing each other along a bond overlap by 0.52. If the Gaussian orbitals on all atoms are first made orthogonal, the smallest overlap is 0.56 on the $6^3$ mesh and 0.55 on finer sampling.

The two materials can also be joined directly. Changing the lattice constant and form factors linearly from Si to GaAs gives smallest direct gaps of 3.15, 2.91, 2.61, 1.97 and 1.44 eV at five equally spaced points. A higher plane-wave cutoff shifts these gaps by up to 0.03 eV. No closing is seen there, although the classification changes. It changes because inversion is lost as soon as the two atoms differ, and the list of permitted deformations becomes longer.

## What happens to the Wannier centres

One valence space can have Wannier functions with different centres. In GaAs, projection on Gaussians at the bond centres gives functions centred 0.092 nm from As, or $0.38d$, on the $6^3$ mesh; a finer mesh raises the distance by about 0.001 nm. In silicon the same construction gives $0.50d$. Projection of the GaAs bands on $s+p$ places all four centres on As; projection on the Ga shell places all four on Ga, 0.245 nm away.

A constant rotation links the bond-like and atomic descriptions. From the Wannier functions $s$ and $\mathbf p$ on As, form
$$h_j=\tfrac12\left(s+\sqrt3\,\mathbf n_j\cdot\mathbf p\right).$$
Measure positions from As. Tetrahedral symmetry leaves two independent matrix elements: $\langle s|r_\alpha|p_\beta\rangle=D\delta_{\alpha\beta}$, and $\langle p_\alpha|r_\beta|p_\gamma\rangle=F$ when the three indices all differ. The cross terms between $s$ and $p$ contribute $\tfrac14\cdot2\sqrt3\,D\,\mathbf n_j$. For the $p$ terms, the product of two components of $\mathbf n_j$ equals $-1/\sqrt3$ times the third, so they contribute $\tfrac34\cdot2F\cdot(-1/\sqrt3)\,\mathbf n_j$. Adding these,
$$\langle h_j|\mathbf r|h_j\rangle=\frac{\sqrt3}{2}(D-F)\,\mathbf n_j .$$
The computed displacement is 0.094 nm on the $6^3$ mesh and 0.093 nm on finer ones, where the bond-centred projection also gives 0.093 nm. The two need not agree exactly, because the projections produce different Wannier functions. The functions $s,p_x,p_y,p_z$, all centred on As, thus span the same space in each cell as four hybrids leaning along the bonds. Charge in the bonds is compatible with an atomic limit on As.

The sum of the centres does not distinguish the descriptions. For the hybrids it is $4\mathbf r_{\rm As}$, because $\sum_j\mathbf n_j=0$. On Ga it is $4\mathbf r_{\rm Ga}=4\mathbf r_{\rm As}-a(1,1,1)$, which differs by a lattice vector. The slide therefore leaves the electronic polarization unchanged, up to its usual lattice ambiguity.

## The models beside the real materials

The GaAs model gap of 1.44 eV is close to the real gap, roughly 1.4 eV, but form factors of this kind are chosen to suit measured spectra, so the agreement is not a prediction. For silicon the relevant number is the direct gap, 3.15 eV in the model, and not the smaller indirect gap that governs carrier density. The potentials omit nonlocality, self-consistency and the Ga $3d$ shell.

The one omission tested here is spin–orbit coupling. A term that splits the GaAs valence top by a rough 0.3 eV lowers the direct gap from 1.44 to 1.34 eV. The shift of 0.10 eV is one third of the splitting: to first order, four states rise by $u$ and two fall by $0.3\ {\rm eV}-u$ with their mean fixed, so $4u=2(0.3\ {\rm eV}-u)$. The gap stays open on the sampled mesh at half and full strength. With spin, each permutation is multiplied by the same spin rotation for every $t$, so the slide works as before. The GaAs gap is 56 times the thermal energy at 300 K, which justifies treating the valence bands as filled in undoped material.

In GaAs, uniform strain may lower the symmetry but adds no constraint, so the bands remain unobstructed while the gap is open. In silicon, uniform strain keeps the inversion centre midway between the two like atoms, and the obstruction remains under the same condition. An electric field or a single surface breaks inversion, and the trace argument then no longer applies.

## What to do in practice

- **For a four-band valence model of GaAs,** start from $s+p$ on As or from one $s$ function per bond. Here the smallest overlaps are about 0.78 and 0.86 on the finest sampling. The Ga shell is allowed by symmetry but is a poorer start, at about 0.43 with these Gaussians.
- **For a four-band valence model of silicon,** use one function per bond centre if inversion must be kept. Atom-centred $s+p$ functions on both atoms form an eight-band basis, whose inversion trace is zero, and cannot represent the valence bands alone.
- **For another crystal,** find out whether the site symmetry of each orbital centre leaves it free to move, and follow that freedom to see whether it reaches an atom. If inversion carries no occupied atom to itself or to a lattice translate of itself, a nonzero inversion trace at any invariant momentum excludes a description by atom-centred orbitals. Whether symmetric Wannier functions exist at other sites must be checked separately, for example by projection. A zero trace does not rule out an obstruction.
- **When projecting,** monitor the smallest singular value over the mesh. If it vanishes, compare symmetry characters before blaming the topology, since the trial orbitals may be at fault.

The inputs, the traces and the GaAs shifts for the $8^3$ mesh and higher cutoff are listed in the numerical output.

## Computed results

```
Si: lattice constant 0.543 nm, bond length 0.2351 nm
Si: symmetric form factors q2=3,8,11 (eV): [-2.9   0.54  1.1 ]
GaAs: lattice constant 0.565 nm, bond length 0.2447 nm
GaAs: symmetric form factors q2=3,8,11 (eV): [-3.1   0.14  0.82]
GaAs: antisymmetric form factors q2=3,4,11 (eV): [0.95 0.68 0.14]
trial orbital width: 0.08 nm
cutoffs K^2: 18.3, 26.3 (2pi/a)^2; meshes 6^3 and 8^3
t/d where the four orbitals merge on one site: [-1.0, 0.0, 1.0, 2.0]
t/d in the bond allowed by inversion: [0.5]
largest error of pure permutation under 24 operations: 3.6e-15
overlap of displaced s set with s+p, t/d=0.01: 0.999911
overlap of displaced s set with s+p, t/d=0.99: 0.999911
projector mixture at one k: gap 0.5176, sigma 0.5176
Si inversion trace, valence bands | s+p on both atoms:
  Gamma   4 | 0
  X1      0 | 0
  X2      0 | 0
  X3      0 | 0
  L1     -2 | 0
  L2      2 | 0
  L3      2 | 0
  L4      2 | 0
Si at Gamma, overlaps with s and p111 on both atoms: 0.9661 0.9630 0.0000 0.0000
sigma against t/d (0 = As or first Si, 1 = Ga or second Si):
  t/d=0.00  GaAs 0.7919  Si 0.7172
  t/d=0.25  GaAs 0.8934  Si 0.8605
  t/d=0.50  GaAs 0.8741  Si 0.8981
  t/d=0.75  GaAs 0.6781  Si 0.8605
  t/d=1.00  GaAs 0.4686  Si 0.7172
GaAs sigma shift: mesh 0.0269, cutoff 0.0002
smallest direct gap: Si 3.154 eV, GaAs 1.442 eV
GaAs gap shift: mesh 0.0000 eV, cutoff 0.0044 eV
direct gap on path Si->GaAs (eV): 3.154 2.913 2.605 1.970 1.442
Wannier centres along the bond, distance from As (or first Si):
  Si bond orbital: 0.1176 nm = 0.500 d
  GaAs bond orbital: 0.0919 nm = 0.376 d
  GaAs hybrid of As s+p set: 0.0938 nm
  GaAs s,px,py,pz on As (nm): 0.0000 0.0000 0.0000 0.0000
  GaAs s,px,py,pz on Ga (nm): 0.2447 0.2447 0.2447 0.2447
  GaAs bond centre shift: mesh 0.00067 nm, cutoff 0.00002 nm
spin-orbit splitting put in (rough): 0.300 eV
GaAs direct gap at half, full spin-orbit: 1.392, 1.342 eV
kT at 300 K: 0.0259 eV; GaAs gap / kT: 56
```
